**Density-fitted Dyson equation for coupled Kohn-Sham dispersion, with pure and hybrid kernels**

The program evaluates $E=-\frac{\hbar}{2\pi}\int_0^\infty d\omega\,\mathrm{Tr}[X_A\bar JX_B\bar J^T]$ with $X=(1-X_0\bar W)^{-1}X_0$ and $X_0=-4\bar B^T[\Delta-c_xK_++\hbar^2\omega^2(\Delta-c_xK_-)^{-1}]^{-1}\bar B$, in hartree atomic units. Here $\Delta$ holds the orbital gaps, $K_\pm=(ij|ab)\pm(ib|ja)$, $c_x$ is the exact-exchange fraction, $\bar B=[B,G]$ joins moment-constrained fit coefficients and integrals with the partner's auxiliary functions, $\bar W$ is the Coulomb plus local kernel padded with zeros, and $\bar J$ encodes the robust intermolecular integrals. It asserts the Casimir-Polder identity, the response formula against a finite field and against the complex coupled equations, the Dyson solution against direct pair-space solves, the quadrature against a sum over states to $10^{-4}$, and the fitted energies, polarizabilities and $C_6$ against unfitted values to 1% (the uncoupled polarizability and $C_6$ agree by construction of the constraints). It also asserts that the observed contraction of the exchange iteration stays below the derived bound, that $K_+$ has rank above the auxiliary dimension, that the robust integrals improve on the non-robust ones, and that multiplications tallied during execution equal the cost formulas. For two parallel P$_2$ molecules 4.0 Å apart with PBE0/aug-cc-pVDZ orbitals the output gives −10.090, −3.907 and −4.183 m$E_h$ for no kernel, ALDA and hybrid ALDA. The counts show that at this size a direct solve is cheaper than one exchange sweep, and that the iteration wins beyond about 35 times this size at fixed sweep number, with one-time products left out.

## Numerical verification

```python
# Coupled Kohn-Sham dispersion from density-fitted response matrices (hartree atomic units inside).
# Result: E = -(1/2pi) int_0^inf dw Tr[X_A Jx X_B Jx^T],  X = (1 - X0 Wx)^-1 X0 in the auxiliary space,
#   X0 = -4 Bx^T [D - cKp + w^2 (D - cKm)^-1]^-1 Bx   (diagonal bracket for a pure kernel, c = 0).
# D: orbital gaps e_a-e_i; B: fitted products ia in a Coulomb-orthonormal auxiliary basis, constrained
# to the exact charge, dipole and traceless quadrupole (B0: plain Coulomb fit without constraints);
# G = (ia|Q) with Q the partner's auxiliary functions; J: A-B Coulomb matrix of auxiliary functions;
# Bx = [B, G], Wx = diag(W, 0), Jx = [[-J, 1], [1, 0]] give the robust A-B integrals Bx_A Jx Bx_B^T;
# W = 1 + local xc kernel matrix; Kp,Km = (ij|ab) +- (ib|ja); c: exact-exchange fraction;
# H1 = A+B, H2 = A-B; o, v, N: occupied, virtual, auxiliary dimensions; Nx = 2N.
# For c != 0, X0 comes from a Jacobi iteration contracting by at most q(w) = max||S^-1 cK S^-1||,
# S = (D^2+w^2)^(1/4). Multiplication counts are tallied in execution and compared with formulas.
import numpy as np, scipy.linalg as sl, mpmath
from unittest import mock
from scipy.constants import physical_constants as pc
from pyscf import gto, dft, df, ao2mo
from pyscf.tdscf import rhf as tdrhf

ERG = pc['Hartree energy'][0]*1e7
A0CM = pc['Bohr radius'][0]*100
rel = lambda a, b: np.linalg.norm(np.asarray(a)-np.asarray(b))/np.linalg.norm(b)

def bare(B, g): return B.T @ (g[:, None]*B)
def dyson(X0, W, solve=np.linalg.solve): return solve(np.eye(len(W)) - X0 @ W, X0)
def trace(XA, J, XB): return ((XA @ J)*(J @ XB)).sum()
def build_K(Boo, Bvv, Bov, o, v, c):
    Kd = (Boo @ Bvv.T).reshape(o, o, v, v).transpose(0, 2, 1, 3).reshape(o*v, o*v)
    Ke = (Bov @ Bov.T).reshape(o, v, o, v).transpose(0, 3, 2, 1).reshape(o*v, o*v)
    return c*(Kd+Ke), c*(Kd-Ke)
def sweep(B, cKp, cKm, p, s, Y, Z):
    R = B + cKp @ Y; U = cKm @ Z
    return p*R - s*U, s*R + p*U
def dressed(B, D, cKp, cKm, w, tol=1e-6):
    den = (D*D+w*w)[:, None]; p = D[:, None]/den; s = w/den; S = den**0.25
    nrm = lambda a, b: np.sqrt(np.sum((S*a)**2)+np.sum((S*b)**2))
    Y, Z = p*B, s*B; n0 = nrm(Y, Z); last = None; ratio = 0.0
    for it in range(1, 300):
        Yn, Zn = sweep(B, cKp, cKm, p, s, Y, Z)
        d = nrm(Yn-Y, Zn-Z); Y, Z = Yn, Zn
        if last: ratio = max(ratio, d/last)
        last = d
        if d < tol*n0: return -4*B.T @ Y, it, ratio
    raise AssertionError('iteration did not converge')
def states(H1, H2):
    R = np.linalg.cholesky(H2); w2, U = np.linalg.eigh(R.T @ H1 @ R)
    assert w2[0] > 0
    Om = np.sqrt(w2)
    return Om, np.sqrt(2)*(R @ U)/np.sqrt(Om)
def sos(H1, H2, V):
    Om, t = states(H1, H2)
    return -np.sum((t.T @ V @ t)**2/(Om[:, None]+Om[None, :]))
def library_H(mf, xc):
    # unfitted A, B from pyscf; the integral transformation is routed through memory
    mf.xc = xc
    inc = lambda m, cs, *a, **k: ao2mo.incore.general(mf._eri, cs, compact=False)
    with mock.patch.object(ao2mo, 'general', inc):
        A, Bm = tdrhf.get_ab(mf)
    n = A.shape[0]*A.shape[1]; A = A.reshape(n, n); Bm = Bm.reshape(n, n)
    return A+Bm, A-Bm
def p2(basis, x): return gto.M(atom=f'P {x} 0 {-bond/2}; P {x} 0 {bond/2}', basis=basis, verbose=0)
def scf(mol, xc, level, eri, h=None, dm=None, tight=False):
    mf = dft.RKS(mol); mf.xc = xc; mf.chkfile = None; mf.grids.level = level
    mf.small_rho_cutoff = 0; mf._eri = eri; mf.conv_tol = 1e-11 if tight else 1e-9
    if tight: mf.conv_tol_grad = 1e-7
    if h is not None: mf.get_hcore = lambda *a: h
    mf.kernel(dm0=dm); assert mf.converged
    return mf

bond, sep, cx, cut, w0, nw = 1.9, 4.0, 0.25, 1e-6, 0.5, 12
HYB = '0.25*HF + 0.75*LDA, VWN'

# Casimir-Polder identity
a, b = 0.3, 2.1
cp = 2/mpmath.pi*mpmath.quad(lambda u: a*b/((a*a+u*u)*(b*b+u*u)), [0, 1, 10, mpmath.inf])
assert abs(cp-1/(a+b)) < 1e-10

# response formula: finite field (orbitals and kernel from one energy functional), complex A,B system
ms = p2('6-31g', 0.0); es = ms.intor('int2e', aosym='s8'); zs = ms.intor('int1e_r')[2]
m0 = scf(ms, HYB, 1, es, tight=True); h0 = m0.get_hcore(); F = 1e-3
mu = [-np.sum(scf(ms, HYB, 1, es, h0+f*zs, m0.make_rdm1(), True).make_rdm1()*zs) for f in (F, -F)]
ff = (mu[0]-mu[1])/(2*F)
H1s, H2s = library_H(m0, HYB); oc = m0.mo_occ > 0
ds = (m0.mo_coeff[:, oc].T @ zs @ m0.mo_coeff[:, ~oc]).ravel()
an = 4*ds @ np.linalg.solve(H1s, ds)
assert abs(an/ff-1) < 5e-4
As, Bs = (H1s+H2s)/2, (H1s-H2s)/2; I = np.eye(len(ds)); w = 0.4
xy = np.linalg.solve(np.block([[As-1j*w*I, Bs], [Bs, As+1j*w*I]]), np.r_[ds, ds].astype(complex))
red = 4*ds @ np.linalg.solve(H1s+w*w*np.linalg.inv(H2s), ds)
assert abs(2*np.r_[ds, ds] @ xy - red) < 1e-9*red
print(f'check P2/6-31G alpha_zz: finite field {ff:.4f}, 4d(A+B)^-1 d {an:.4f} a0^3')

# monomer A at x = 0, B at x = +sep; the copy at x = -sep stands to A as A stands to B
mA, mB, mC = p2('aug-cc-pvdz', 0.0), p2('aug-cc-pvdz', sep), p2('aug-cc-pvdz', -sep)
auxname = 'aug-cc-pvdz-ri'
xA, xB, xC = [df.addons.make_auxmol(m, auxname) for m in (mA, mB, mC)]
mf = scf(mA, 'PBE0', 2, mA.intor('int2e', aosym='s8'))
oc = mf.mo_occ > 0; Co, Cv = mf.mo_coeff[:, oc], mf.mo_coeff[:, ~oc]
o, v, N, nao = Co.shape[1], Cv.shape[1], xA.nao, mA.nao; ov = o*v; Nx = 2*N
D = (mf.mo_energy[~oc][None, :]-mf.mo_energy[oc][:, None]).ravel()
L = np.linalg.cholesky(xA.intor('int2c2e')); Li = lambda M: sl.solve_triangular(L, M, lower=True)
three = lambda x: Li(df.incore.aux_e2(mA, x, intor='int3c2e', aosym='s1').reshape(nao*nao, N).T).reshape(N, nao, nao)
fit = lambda T, C1, C2: np.ascontiguousarray((C1.T @ T @ C2).reshape(N, -1).T)
T3 = three(xA); B0 = fit(T3, Co, Cv)
cKp, cKm = build_K(fit(T3, Co, Co), fit(T3, Cv, Cv), B0, o, v, cx)
GA, GB = fit(three(xB), Co, Cv), fit(three(xC), Co, Cv)
J = Li(Li(gto.intor_cross('int2c2e', xA, xB)).T).T
xyz, wt = mf.grids.coords, mf.grids.weights
rho = 2*np.sum((mA.eval_gto('GTOval', xyz) @ Co)**2, axis=1); aux = xA.eval_gto('GTOval', xyz)
def kernel(xc, c0):
    k = rho > c0; f = np.ravel(dft.libxc.eval_xc(xc, rho[k], spin=0, deriv=2)[2][0])
    Fm = aux[k].T @ ((wt[k]*f)[:, None]*aux[k])
    return np.eye(N) + Li(Li(Fm).T)
Wp, Wh, Wlow = kernel('LDA,VWN', cut), kernel('0.75*LDA, VWN', cut), kernel('LDA,VWN', 1e-9)

# multipole moments: charge, x, y, z, xy, xz, yz, xx-yy, 2zz-xx-yy
def nine(s, r, rr):
    return np.array([s, r[0], r[1], r[2], rr[1], rr[2], rr[5], rr[0]-rr[4], 2*rr[8]-rr[0]-rr[4]])
flat = gto.M(atom='H 0 0 0', spin=1, basis={'H': [[0, [1e-8, 1.0]]]}, verbose=0)  # nearly constant
f0 = flat.eval_gto('GTOval', np.zeros((1, 3)))[0, 0]
cr = lambda name: gto.intor_cross(name, xA, flat)[..., 0]/f0
raw = nine(cr('int1e_ovlp'), cr('int1e_r'), cr('int1e_rr')).T
poly = nine(np.ones(len(wt)), xyz.T, np.einsum('gi,gj->ijg', xyz, xyz).reshape(9, -1))
ongrid = aux.T @ (poly*wt).T
assert max(rel(ongrid[:, k], raw[:, k]) for k in range(9)) < 5e-3   # limited by the DFT grid
Mm = Li(raw); chg, dip = Mm[:, 0], Mm[:, 1:4]
mex = np.array([(Co.T @ m @ Cv).ravel() for m in
                nine(mA.intor('int1e_ovlp'), mA.intor('int1e_r'), mA.intor('int1e_rr'))]).T
dex = mex[:, 1:4].T
B = B0 + (mex - B0 @ Mm) @ np.linalg.pinv(Mm)

# extended space; the mirror x -> -x gives X_B = s X_A s with the parities s of the auxiliary functions
pts = np.ascontiguousarray(xyz[::20]); mir = xA.eval_gto('GTOval', pts*np.array([-1.0, 1.0, 1.0]))
par = np.sign(np.sum(aux[::20]*mir, axis=0)); assert rel(mir, aux[::20]*par) < 1e-10
sg = np.outer(np.r_[par, par], np.r_[par, par])
Bx = np.hstack([B, GA]); pad = lambda W: sl.block_diag(W, np.zeros((N, N)))
Jx = np.block([[-J, np.eye(N)], [np.eye(N), np.zeros((N, N))]])
Vrob = B @ GB.T + GA @ B.T - B @ J @ B.T

abar = lambda X: -np.trace(dip.T @ X[:N, :N] @ dip)/3
gam = lambda w: -4*D/(D*D+w*w)
def qbound(w):
    s = (D*D+w*w)**-0.25
    return max(np.abs(np.linalg.eigvalsh(s[:, None]*K*s[None, :])).max() for K in (cKp, cKm))
print(f'P2 bond {bond} A, separation {sep} A, c = {cx}, density cut {cut:g} a0^-3, w0 {w0} Eh/hbar, {nw} points')
print(f'aux {auxname}; nao {nao}, o {o}, v {v}, ov {ov}, N {N}, Nx {Nx}, grid {len(wt)}')
print(f'PBE0 energy {mf.e_tot:.5f} Eh, smallest gap {D.min():.4f} Eh')
print(f'plain fit: charge response 4 sum q^2/D {4*np.sum((B0 @ chg)**2/D):.2e} e^2/Eh; '
      f'constraint shift |B-B0|/|B0| {rel(B, B0):.2e}')

# Dyson equation against direct ov-space solution (static case here, one node inside the loop)
H1p, H2p = np.diag(D)+4*B @ Wp @ B.T, np.diag(D)
H1h, H2h = np.diag(D)-cKp+4*B @ Wh @ B.T, np.diag(D)-cKm
q0 = qbound(0.0); assert q0 < 1
e1, e2 = np.linalg.eigvalsh(np.diag(D)-cKp)[0], np.linalg.eigvalsh(H2h)[0]
assert e1 > 0 and e2 > 0
print(f'q(0) {q0:.4f}; lowest eigenvalue D-cKp {e1:.4f} Eh, D-cKm {e2:.4f} Eh')
def compare(Bm, Xp, Xh, w, r, q):
    direct = lambda H1, H2: -4*Bm.T @ np.linalg.solve(H1+w*w*np.linalg.inv(H2), Bm)
    dp, dh = rel(Xp, direct(H1p, H2p)), rel(Xh, direct(H1h, H2h))
    assert dp < 1e-9 and dh < 2e-6 and r <= q*(1+1e-6) and q <= q0*(1+1e-12)
    return f'w {w:.4f} Eh/hbar: Dyson vs direct {dp:.1e} pure, {dh:.1e} hybrid; contraction {r:.4f} <= q {q:.4f}'
X0 = bare(B, gam(0.0)); Xp = dyson(X0, Wp); Xd, it, r = dressed(B, D, cKp, cKm, 0.0); Xh = dyson(Xd, Wh)
print(compare(B, Xp, Xh, 0.0, r, q0)); al = [abar(X0), abar(Xp), abar(Xh)]

# frequency quadrature
t, gw = np.polynomial.legendre.leggauss(nw); ws = w0*(1+t)/(1-t); gw = gw*2*w0/(1-t)**2
E = np.zeros(4); C6 = np.zeros(3); its = []; Wxp, Wxh, Wxl = pad(Wp), pad(Wh), pad(Wlow)
print('w(Eh/hbar) weight sweeps contraction Tr[X_A Jx X_B Jx^T]: uncoupled pure hybrid')
for k, (w, g) in enumerate(zip(ws, gw)):
    X0 = bare(Bx, gam(w)); Xd, it, r = dressed(Bx, D, cKp, cKm, w); its.append(it)
    assert r <= q0*(1+1e-6)
    Xs = [X0, dyson(X0, Wxp), dyson(Xd, Wxh), dyson(X0, Wxl)]
    if k == nw//2: node = compare(Bx, Xs[1], Xs[2], w, r, qbound(w))
    tr = np.array([trace(X, Jx, sg*X) for X in Xs]); E -= g*tr/(2*np.pi)
    C6 += 3/np.pi*g*np.array([abar(X)**2 for X in Xs[:3]])
    print(f'{w:9.4f} {g:9.4f} {it:3d} {r:.3f} {tr[0]:.4e} {tr[1]:.4e} {tr[2]:.4e}')
print(node)
Efit = [sos(H2p, H2p, Vrob), sos(H1p, H2p, Vrob), sos(H1h, H2h, Vrob)]

# unfitted reference: library A, B and four-centre A-B integrals, sum over states
nb = mA.nbas; il = np.tril_indices(nao); dimer = gto.conc_mol(mA, mB)
e4 = dimer.intor('int2e', aosym='s4', shls_slice=(0, nb, 0, nb, nb, 2*nb, nb, 2*nb))
blk = dimer.intor('int2e', shls_slice=(nb-1, nb, 0, nb-1, 2*nb-1, 2*nb, nb, 2*nb-1))  # unpacked block
i0 = mA.ao_loc_nr()[nb-1]; rows = np.arange(i0, nao)
pk = (rows[:, None]*(rows[:, None]+1)//2 + np.arange(i0)[None, :]).ravel()
assert rel(e4[np.ix_(pk, pk)], blk.reshape(len(pk), len(pk))) < 1e-10
P = np.einsum('mi,na->mnia', Co, Cv).reshape(nao, nao, ov); P = (P+P.transpose(1, 0, 2))[il]
P[il[0] == il[1]] *= 0.5; Vex = P.T @ e4 @ P
unc = lambda V: -4*np.sum(V**2/(D[:, None]+D[None, :]))
Vs = (B0 @ J @ B0.T, B @ J @ B.T, Vrob)
eV = [rel(V, Vex) for V in Vs]; eE = [unc(V)/unc(Vex)-1 for V in Vs]
print('A-B integrals, relative error plain/constrained/robust: ' + ' '.join(f'{x:.2e}' for x in eV))
print('uncoupled E error plain/constrained/robust: ' + ' '.join(f'{100*x:.3f}' for x in eE) + ' %')
def props(Om, tt, V, d):
    den = Om[:, None]+Om[None, :]; m2 = np.sum((d @ tt)**2, axis=0)
    return -np.sum((tt.T @ V @ tt)**2/den), np.sum(2*m2/Om)/3, 2/3*np.sum(np.outer(m2, m2)/den)
refs = [(H2p, H2p), library_H(mf, 'LDA,VWN'), library_H(mf, HYB)]
errs = []
for k, name in enumerate(('uncoupled', 'pure ALDA', 'hybrid ALDA')):
    Om, tt = states(*refs[k]); Eref, aref, c6 = props(Om, tt, Vex, dex)
    errs.append((abs(E[k]/Efit[k]-1), abs(E[k]/Eref-1), abs(al[k]/aref-1), abs(C6[k]/c6-1)))
    print(f'{name}: E Dyson {1e3*E[k]:.5f} mEh = {E[k]*ERG:.4e} erg')
    print(f'  fitted sum over states {1e3*Efit[k]:.5f}, unfitted {1e3*Eref:.5f} mEh, fit error {100*(E[k]/Eref-1):.3f} %')
    print(f'  mean alpha(0) {al[k]:.3f} (unfitted {aref:.3f}) a0^3; lowest Omega {Om[0]:.4f} Eh')
    print(f'  C6 {C6[k]:.1f} (unfitted {c6:.1f}) Eh a0^6 = {C6[k]*ERG*A0CM**6:.4e} erg cm^6')
for er in errs:
    assert er[0] < 1e-4
    assert er[1] < 1e-2 and er[2] < 1e-2 and er[3] < 1e-2
assert abs(eE[0]) > 1.5e-2 and abs(eE[2]) < abs(eE[1])/3 and eV[2] < min(eV[:2])/3
print(f'pure ALDA with density cut 1e-9 a0^-3: E {1e3*E[3]:.5f} mEh')
print(f'ratios: pure/uncoupled {E[1]/E[0]:.4f}, hybrid/pure {E[2]/E[1]:.4f}')

# exchange does not lie in the fitted space; the energy error printed here comes mainly from omitting Km,
# not from projecting Kp
ev = np.abs(np.linalg.eigvalsh(cKp)); rank = int(np.sum(ev > 1e-8*ev.max()))
Q = np.linalg.qr(B)[0]; Kproj = Q @ (Q.T @ cKp @ Q) @ Q.T; res = rel(Kproj, cKp)
Eproj = sos(H1h+cKp-Kproj, H2p, Vrob)
print(f'rank Kp {rank} > N {N}; part of Kp outside span(B) {res:.3f}')
print(f'bare X0 with projected Kp, no Km: E {1e3*Eproj:.5f} mEh, error {100*(Eproj/E[2]-1):.2f} %')
assert rank > N and res > 0.05 and abs(Eproj/E[2]-1) > 1e-3

# multiplications and divisions tallied while the same routines run
val = lambda x: x.v if isinstance(x, Tally) else x
class Tally:
    n = 0; __slots__ = ('v',)
    def __init__(s, v): s.v = v
    def __mul__(s, x): Tally.n += 1; return Tally(s.v*val(x))
    __rmul__ = __mul__
    def __truediv__(s, x): Tally.n += 1; return Tally(s.v/val(x))
    def __add__(s, x): return Tally(s.v+val(x))
    __radd__ = __add__
    def __sub__(s, x): return Tally(s.v-val(x))
    def __rsub__(s, x): return Tally(val(x)-s.v)
wrap = np.frompyfunc(Tally, 1, 1)
unwrap = lambda M: np.frompyfunc(val, 1, 1)(M).astype(float)
def gauss(A, R):
    A, R = A.copy(), R.copy(); n = len(A)
    for k in range(n):
        m = (A[k+1:, k]/A[k, k])[:, None]
        A[k+1:, k+1:] = A[k+1:, k+1:] - m*A[k, k+1:][None, :]; R[k+1:] = R[k+1:] - m*R[k][None, :]
    for k in range(n-1, -1, -1):
        R[k] = R[k]/A[k, k]; R[:k] = R[:k] - A[:k, k][:, None]*R[k][None, :]
    return R
def formulas(o, v, N):
    n = o*v
    return (n*N*N+n*N+N**3+(4*N**3-N)//3, 2*N**3+N*N, 2*n*n*N+2*n*n, 2*n*n*N+4*n*N, (n**3-n)//3+n*n*N)
def counted(fn):
    Tally.n = 0; out = fn(); return Tally.n, out
rng = np.random.default_rng(1)
for (a, b, n) in ((2, 3, 4), (3, 5, 4), (2, 7, 9), (4, 6, 7)):
    m = a*b; Bm = 0.1*rng.normal(size=(m, n)); Dm = 1+rng.random(m); Wm = rng.normal(size=(n, n)); Wm = Wm+Wm.T
    sy = lambda k: (lambda M: (M+M.transpose(1, 0, 2)).reshape(k*k, n))(0.05*rng.normal(size=(k, k, n)))
    Bo, Bv = sy(a), sy(b); g = -4*Dm/(Dm**2+1); p = (Dm/(Dm**2+1))[:, None]; s = (1/(Dm**2+1))[:, None]
    c1, X = counted(lambda: dyson(bare(wrap(Bm), g), wrap(Wm), gauss))
    c2, _ = counted(lambda: trace(X, wrap(Wm), X))
    c3, K = counted(lambda: build_K(wrap(Bo), wrap(Bv), wrap(Bm), a, b, cx))
    c4, _ = counted(lambda: sweep(wrap(Bm), K[0], K[1], p, s, wrap(p*Bm), wrap(s*Bm)))
    M = np.diag(Dm+1/Dm)+4*Bm @ Wm @ Bm.T
    c5, Y = counted(lambda: gauss(wrap(M), wrap(Bm)))
    assert rel(unwrap(X), -4*Bm.T @ np.linalg.solve(M, Bm)) < 1e-9
    assert rel(unwrap(Y), np.linalg.solve(M, Bm)) < 1e-9
    assert (c1, c2, c3, c4, c5) == formulas(a, b, n)
print(f'tallied for o,v,aux = {a},{b},{n}: pure {c1}, trace {c2}, build K {c3}, sweep {c4}, direct {c5}')
fo = formulas(o, v, Nx); nit = np.mean(its)
print(f'P2 multiplications: pure/frequency {fo[0]:.3e}, trace {fo[1]:.3e}, build K {formulas(o, v, N)[2]:.3e}')
print(f'P2 multiplications: sweep {fo[3]:.3e}, direct ov solve {fo[4]:.3e}; mean sweeps {nit:.2f}')
print(f'ov Nx^2 {ov*Nx*Nx:.3e}, (7/3)Nx^3 {7/3*Nx**3:.3e}, they cross at {7/3*Nx/ov:.2f} x P2 size')
print(f'iteration beats direct solve beyond {3*(2*nit-1)*Nx/ov:.1f} x P2 size (fixed sweep number)')
print('no test failed')
```

It prints:

```
check P2/6-31G alpha_zz: finite field 65.2922, 4d(A+B)^-1 d 65.2919 a0^3
P2 bond 1.9 A, separation 4.0 A, c = 0.25, density cut 1e-06 a0^-3, w0 0.5 Eh/hbar, 12 points
aux aug-cc-pvdz-ri; nao 54, o 15, v 39, ov 585, N 184, Nx 368, grid 23856
PBE0 energy -682.43575 Eh, smallest gap 0.2016 Eh
plain fit: charge response 4 sum q^2/D 3.71e-04 e^2/Eh; constraint shift |B-B0|/|B0| 8.19e-03
q(0) 0.5446; lowest eigenvalue D-cKp 0.0943 Eh, D-cKm 0.1171 Eh
w 0.0000 Eh/hbar: Dyson vs direct 6.9e-16 pure, 5.4e-08 hybrid; contraction 0.5443 <= q 0.5446
w(Eh/hbar) weight sweeps contraction Tr[X_A Jx X_B Jx^T]: uncoupled pure hybrid
   0.0047    0.0120  22 0.544 2.6150e-01 6.4811e-02 8.3898e-02
   0.0252    0.0295  21 0.527 2.5666e-01 6.4347e-02 8.2883e-02
   0.0650    0.0511  16 0.438 2.3151e-01 6.1761e-02 7.7516e-02
   0.1300    0.0806  12 0.430 1.7184e-01 5.4157e-02 6.3779e-02
   0.2311    0.1248  10 0.317 9.7577e-02 3.9952e-02 4.2812e-02
   0.3887    0.1968   8 0.191 4.2018e-02 2.2703e-02 2.1868e-02
   0.6432    0.3256   7 0.123 1.3214e-02 9.1196e-03 7.9051e-03
   1.0819    0.5843   6 0.094 2.8664e-03 2.3795e-03 1.8891e-03
   1.9232    1.1930   5 0.061 3.9694e-04 3.6847e-04 2.7631e-04
   3.8460    3.0235   4 0.031 2.9865e-05 2.9203e-05 2.1405e-05
   9.9294   11.6321   4 0.015 7.6835e-07 7.6512e-07 5.6155e-07
  53.7318  138.7468   3 0.003 9.5110e-10 9.5094e-10 7.0006e-10
w 0.6432 Eh/hbar: Dyson vs direct 5.0e-16 pure, 1.6e-08 hybrid; contraction 0.1234 <= q 0.1875
A-B integrals, relative error plain/constrained/robust: 7.70e-02 7.63e-02 2.06e-03
uncoupled E error plain/constrained/robust: 2.984 1.836 -0.009 %
uncoupled: E Dyson -10.08955 mEh = -4.3988e-13 erg
  fitted sum over states -10.08955, unfitted -10.09044 mEh, fit error -0.009 %
  mean alpha(0) 95.556 (unfitted 95.556) a0^3; lowest Omega 0.2016 Eh
  C6 2048.5 (unfitted 2048.5) Eh a0^6 = 1.9611e-57 erg cm^6
pure ALDA: E Dyson -3.90716 mEh = -1.7034e-13 erg
  fitted sum over states -3.90716, unfitted -3.89692 mEh, fit error 0.263 %
  mean alpha(0) 43.582 (unfitted 43.501) a0^3; lowest Omega 0.2016 Eh
  C6 660.8 (unfitted 659.1) Eh a0^6 = 6.3263e-58 erg cm^6
hybrid ALDA: E Dyson -4.18277 mEh = -1.8236e-13 erg
  fitted sum over states -4.18277, unfitted -4.17135 mEh, fit error 0.274 %
  mean alpha(0) 48.798 (unfitted 48.699) a0^3; lowest Omega 0.1310 Eh
  C6 696.4 (unfitted 694.3) Eh a0^6 = 6.6667e-58 erg cm^6
pure ALDA with density cut 1e-9 a0^-3: E -3.90907 mEh
ratios: pure/uncoupled 0.3872, hybrid/pure 1.0705
rank Kp 585 > N 184; part of Kp outside span(B) 0.643
bare X0 with projected Kp, no Km: E -4.62126 mEh, error 10.48 %
tallied for o,v,aux = 4,6,7: pure 2142, trace 735, build K 9216, sweep 8736, direct 8632
P2 multiplications: pure/frequency 1.957e+08, trace 9.981e+07, build K 1.266e+08
P2 multiplications: sweep 2.527e+08, direct ov solve 1.927e+08; mean sweeps 9.83
ov Nx^2 7.922e+07, (7/3)Nx^3 1.163e+08, they cross at 1.47 x P2 size
iteration beats direct solve beyond 35.2 x P2 size (fixed sweep number)
no test failed
```
